# Why density-weighted screening leaves order-N exchange contributions in insulators: test program

```python
"""Density-weighted screening of exact exchange leaves O(N) contributions.

K[m,n] = sum_{l,s} P[l,s] (m l|n s); a contribution is kept when
Q[m,l] |P[l,s]| Q[n,s] >= tau, with Q[m,l] = sqrt((m l|m l)).
P = C_occ C_occ^T is the one-spin density matrix, S the overlap, F the Fock matrix.
Claim: if |P| <= p exp(-gamma d) and Q <= q exp(-a d), then
kept contributions <= N*M and max row sum of |error in K| <= tau*M,
with M independent of N and polylogarithmic in 1/tau.
System: collinear chains of H2 molecules, RHF/STO-3G, atomic units.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import erf
from pyscf import gto, scf, ao2mo

BOND, CELL = 1.4, 4.5            # bohr
SIZES = (8, 16, 24, 32)          # numbers of H2 molecules
TAUS = (1e-4, 1e-6, 1e-8)        # hartree
A_RATE = 0.5                     # chosen exponential rate bounding Q, 1/bohr
P_FLOOR = 1e-8                   # below this, no contribution can reach a threshold in TAUS


def schwarz_factors(mol, z):
    """Q from the closed formula for contracted s Gaussians on a line.

    All terms are positive, so Q keeps its relative accuracy when tiny.
    """
    expo = mol.bas_exp(0)
    coef = mol.bas_ctr_coeff(0)[:, 0] * (2 * expo / np.pi) ** 0.75
    shift = z[None, :] - z[:, None]
    prims = []
    for a, ca in zip(expo, coef):
        for b, cb in zip(expo, coef):
            prims.append((a + b, b / (a + b) * shift,
                          ca * cb * np.exp(-a * b / (a + b) * shift**2)))
    total = np.zeros_like(shift)
    for s1, x1, w1 in prims:
        for s2, x2, w2 in prims:
            root = np.sqrt(s1 * s2 / (s1 + s2)) * np.abs(x1 - x2)
            safe = np.maximum(root, 1e-8)
            boys = 0.5 * np.sqrt(np.pi) * erf(safe) / safe
            total += w1 * w2 * boys * 2 * np.pi**2.5 \
                / (s1 * s2 * np.sqrt(s1 + s2))
    return np.sqrt(total)


def build_chain(cells):
    z = np.array([c * CELL + s for c in range(cells) for s in (0.0, BOND)])
    mol = gto.M(atom=[("H", (0.0, 0.0, x)) for x in z], unit="Bohr",
                basis="sto-3g", verbose=0)
    eri = mol.intor("int2e", aosym="s8")
    mf = scf.RHF(mol)
    mf._eri = eri
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-12, 1e-8, 80
    mf.kernel()
    assert mf.converged
    S, F = mol.intor("int1e_ovlp"), mf.get_fock()
    eps, C = eigh(F, S)
    P = C[:, :cells] @ C[:, :cells].T
    n = len(z)
    Q = schwarz_factors(mol, z)
    pair = np.arange(n * (n + 1) // 2)
    i, j = np.tril_indices(n)
    library = eri[pair * (pair + 1) // 2 + pair]
    assert np.abs(Q[i, j] ** 2 - library).max() < 1e-12
    shortfall = (Q[i, j] - np.sqrt(np.abs(library))).max()
    last = pair[-1]
    return dict(n=n, cells=cells, z=z, d=np.abs(z[:, None] - z[None, :]),
                S=S, F=F, eps=eps, P=P, Q=Q, eri=eri, shortfall=shortfall,
                far=eri[last * (last + 1) // 2])


def brute_count(Q, D, tau):
    """Count all index quadruples whose bound reaches tau."""
    total = 0
    for lam in range(len(Q)):
        ket = (D[lam][None, :] * Q).ravel()
        total += np.count_nonzero(np.outer(Q[:, lam], ket) >= tau)
    return int(total)


def sorted_loop(Q, D, tau):
    """LinK-type loop: sorted lists, leave each loop at its first failure."""
    partners = (-np.sort(-Q, axis=1)).tolist()
    qmax = Q.max(axis=1)
    hits = tests = 0
    for lam in range(len(Q)):
        order = np.argsort(-(D[lam] * qmax))
        linked = [(float(D[lam, s]), partners[s]) for s in order]
        for q_bra in partners[lam]:
            bra_used = False
            for dens, kets in linked:
                weight, ket_used = q_bra * dens, False
                for q_ket in kets:
                    tests += 1
                    if weight * q_ket < tau:
                        break
                    hits += 1
                    ket_used = True
                if not ket_used:
                    break
                bra_used = True
            if not bra_used:
                break
    return hits, tests


def decay_bound(ch):
    """Proven decay rate and prefactor of P from gap, overlap and locality."""
    occ, eps = ch["cells"], ch["eps"]
    gap = eps[occ] - eps[occ - 1]
    centre = 0.5 * (eps[0] + eps[occ - 1])
    radius = 0.5 * (eps[occ - 1] - eps[0]) + 0.5 * gap
    smin = np.linalg.eigvalsh(ch["S"])[0]
    major = np.abs(centre * ch["S"] - ch["F"]) + radius * np.abs(ch["S"])
    room = smin * gap / 2

    def eta(alpha):
        return (major * np.expm1(alpha * ch["d"])).sum(axis=1).max()
    alpha = brentq(lambda x: eta(x) - room / 2, 0.0, 0.5)
    return gap, smin, centre, radius, alpha, radius / (room / 2)


def lattice_sum(c):
    """Sum of exp(-c d) over the infinite H2 chain, seen from one atom."""
    x = np.exp(-c * CELL)
    return (1 + x + np.exp(-c * BOND) + np.exp(-c * (CELL - BOND))) / (1 - x)


chains = {m: build_chain(m) for m in SIZES}
big = chains[32]
print(f"H2 bond {BOND} bohr, repeat length {CELL} bohr, RHF/STO-3G")
print("largest shortfall of Q if taken from library diagonal integrals: "
      f"{max(ch['shortfall'] for ch in chains.values()):.1e} hartree^(1/2)")

# Decay of P: contour formula, rigorous bound, observed rate
bounds = {m: decay_bound(chains[m]) for m in SIZES}
for m in (16, 32):
    ch = chains[m]
    gap, smin, centre, radius, alpha, pref = bounds[m]
    angle = 2 * np.pi * (np.arange(120) + 0.5) / 120
    contour = sum(radius * np.exp(1j * t) * np.linalg.inv(
        (centre + radius * np.exp(1j * t)) * ch["S"] - ch["F"])
        for t in angle) / 120
    assert np.abs(contour - ch["P"]).max() < 1e-9
    assert np.all(np.abs(ch["P"]) <= pref * np.exp(-alpha * ch["d"]))
    assert np.all((ch["P"] ** 2).sum(1) <= np.diag(ch["P"]) / smin)
    print(f"{m} H2: gap {gap:.4f} hartree, s_min {smin:.4f}, "
          f"contour radius {radius:.4f} hartree")
    print(f"{m} H2: proven rate {alpha:.5f} 1/bohr, prefactor {pref:.2f}")
assert abs(bounds[32][4] / bounds[16][4] - 1) < 0.05

mid = 15
block = {k: np.abs(big["P"][2 * mid:2 * mid + 2,
                           2 * (mid + k):2 * (mid + k) + 2]).max()
         for k in range(0, 7)}
gamma = np.log(block[2] / block[6]) / (4 * CELL)
print("largest |P| between molecules k cells apart, k=0,2,4,6: "
      + ", ".join(f"{block[k]:.2e}" for k in (0, 2, 4, 6)))
print(f"observed decay rate gamma {gamma:.4f} 1/bohr")
assert gamma > bounds[32][4]


def prefactors(ch):
    mask = np.abs(ch["P"]) > P_FLOOR
    p = (np.abs(ch["P"]) * np.exp(gamma * ch["d"]))[mask].max()
    q = (ch["Q"] * np.exp(A_RATE * ch["d"])).max()
    return p, q


p16, q16 = prefactors(chains[16])
p, q = prefactors(big)
assert abs(p16 / p - 1) < 0.05 and abs(q16 / q - 1) < 0.01
assert big["Q"].max() < 1
print(f"p {p:.4f}, q {q:.4f} hartree^(1/2), a {A_RATE} 1/bohr")

# Closed lattice sum against an explicit sum over a long chain
cells = np.arange(-4000, 4001) * CELL
for c in (0.05, 0.3):
    explicit = np.exp(-c * np.abs(cells)).sum() \
        + np.exp(-c * np.abs(cells + BOND)).sum()
    assert abs(explicit / lattice_sum(c) - 1) < 1e-10

M = {}
for tau in TAUS:
    L = np.log(p * q * q / tau)
    theta = 3 / L
    assert theta <= 1
    M[tau] = np.exp(theta * L) * lattice_sum(theta * A_RATE) ** 2 \
        * lattice_sum(theta * gamma)
    print(f"tau {tau:.0e} hartree: L {L:.3f}, theta {theta:.4f}, "
          f"M {M[tau]:.0f}")

# Counts with the density factor and with a constant in its place
kept, plain = {}, {}
for m, ch in chains.items():
    D = np.abs(ch["P"])
    for tau in TAUS:
        kept[m, tau] = brute_count(ch["Q"], D, tau)
        assert kept[m, tau] <= ch["n"] * M[tau]
    plain[m] = brute_count(ch["Q"], np.full_like(D, D.max()), 1e-6)
    hits, tests = sorted_loop(ch["Q"], D, 1e-6)
    assert hits == kept[m, 1e-6]
    assert tests <= 3 * hits + ch["n"]
    print(f"{m} H2, N={ch['n']}, tau 1e-06: kept {hits}, loop tests {tests}, "
          f"Schwarz only {plain[m]}, all {ch['n']**4}")
for tau in TAUS:
    inc1 = (kept[24, tau] - kept[16, tau]) / 8
    inc2 = (kept[32, tau] - kept[24, tau]) / 8
    print(f"tau {tau:.0e}: kept per added H2, 16-24: {inc1:.1f}, "
          f"24-32: {inc2:.1f}")
    if tau >= 1e-6:
        assert abs(inc2 / inc1 - 1) < 0.01
    else:                       # longer range: end effects reach further in
        assert abs(inc2 / inc1 - 1) < 0.05
growth = (plain[32] - plain[24]) / (plain[24] - plain[16])
print(f"Schwarz only: ratio of successive increments {growth:.3f}")
assert growth > 1.3
R_end = big["z"][-1] - big["z"][0]
assert abs(big["far"] * R_end - 1) < 1e-7
print(f"end-to-end integral {big['far']:.6f} hartree at {R_end:.1f} bohr")

# True error of the screened exchange matrix, from all integrals
row_error = {}
for m in (8, 16, 24):
    ch = chains[m]
    P, Q = ch["P"], ch["Q"]
    full = ao2mo.restore(1, ch["eri"], ch["n"])
    schwarz = Q[:, :, None, None] * Q[None, None, :, :]
    assert np.all(np.abs(full) <= schwarz + 1e-12)
    terms = full * P[None, :, None, :]
    schwarz *= np.abs(P)[None, :, None, :]
    K = terms.sum(axis=(1, 3))
    energy = -np.sum(P * K) / m
    for tau in TAUS:
        dK = (terms * (schwarz < tau)).sum(axis=(1, 3))
        row_error[m, tau] = np.abs(dK).sum(axis=1).max()
        assert np.linalg.norm(dK, 2) <= row_error[m, tau] * (1 + 1e-10)
        assert row_error[m, tau] <= tau * M[tau]
        if m == 24 or tau == 1e-6:
            print(f"{m} H2, tau {tau:.0e}: row error {row_error[m, tau]:.2e}"
                  f" hartree, E_x error per H2 {np.sum(P * dK) / m:.2e} hartree")
    print(f"{m} H2: exchange energy per H2 {energy:.6f} hartree")
    del full, schwarz, terms
assert abs(row_error[24, 1e-6] / row_error[16, 1e-6] - 1) < 0.10


# Gapless contrast: half-filled tight-binding chain, hoppings t1 and t2
def density_row(t1, t2, ncell):
    k = 2 * np.pi * (np.arange(ncell) + 0.5) / ncell
    h = t1 + t2 * np.exp(-1j * k)
    return np.append(0.5 * np.abs(np.fft.ifft(h / np.abs(h))), 0.5)


metal, insulator = density_row(1, 1, 2**16), density_row(1, 0.5, 2**16)
counts = []
for cut in (1e-2, 1e-3, 1e-4):
    n_metal = int(np.sum(metal >= cut))
    n_ins = int(np.sum(insulator >= cut))
    reach = int(1 / (np.pi * cut))
    assert abs(n_metal - (1 + 2 * ((reach + 1) // 2))) <= 2
    assert n_metal <= 0.5 / cut**2
    counts.append(n_ins)
    print(f"|P| >= {cut:.0e} per row: uniform chain {n_metal}, "
          f"dimerized (t2/t1=0.5) {n_ins}")
assert abs((counts[2] - counts[1]) - (counts[1] - counts[0])) <= 2
rise_metal = metal.sum() - density_row(1, 1, 2**12).sum()
rise_ins = insulator.sum() - density_row(1, 0.5, 2**12).sum()
assert abs(rise_metal - np.log(16) / np.pi) < 1e-3
assert abs(rise_ins) < 1e-9
print(f"row sum of |P|, 16 times longer chain: uniform +{rise_metal:.4f} "
      f"(ln16/pi = {np.log(16) / np.pi:.4f}), dimerized {abs(rise_ins):.0e}")
print("OK")
```

Printed output:

```
H2 bond 1.4 bohr, repeat length 4.5 bohr, RHF/STO-3G
largest shortfall of Q if taken from library diagonal integrals: 2.8e-08 hartree^(1/2)
16 H2: gap 0.9449 hartree, s_min 0.2406, contour radius 0.5496 hartree
16 H2: proven rate 0.02600 1/bohr, prefactor 9.67
32 H2: gap 0.9400 hartree, s_min 0.2398, contour radius 0.5482 hartree
32 H2: proven rate 0.02581 1/bohr, prefactor 9.73
largest |P| between molecules k cells apart, k=0,2,4,6: 3.06e-01, 1.20e-02, 5.63e-04, 2.86e-05
observed decay rate gamma 0.3353 1/bohr
p 0.5005, q 1.0975 hartree^(1/2), a 0.5 1/bohr
tau 1e-04 hartree: L 8.704, theta 0.3447, M 4291
tau 1e-06 hartree: L 13.309, theta 0.2254, M 14970
tau 1e-08 hartree: L 17.915, theta 0.1675, M 36204
8 H2, N=16, tau 1e-06: kept 7964, loop tests 9634, Schwarz only 14176, all 65536
16 H2, N=32, tau 1e-06: kept 20524, loop tests 24970, Schwarz only 64992, all 1048576
24 H2, N=48, tau 1e-06: kept 33084, loop tests 40266, Schwarz only 152672, all 5308416
32 H2, N=64, tau 1e-06: kept 45644, loop tests 55562, Schwarz only 277216, all 16777216
tau 1e-04: kept per added H2, 16-24: 520.0, 24-32: 520.0
tau 1e-06: kept per added H2, 16-24: 1570.0, 24-32: 1570.0
tau 1e-08: kept per added H2, 16-24: 3354.0, 24-32: 3354.0
Schwarz only: ratio of successive increments 1.420
end-to-end integral 0.007097 hartree at 140.9 bohr
8 H2, tau 1e-06: row error 1.40e-05 hartree, E_x error per H2 -5.04e-07 hartree
8 H2: exchange energy per H2 -0.679224 hartree
16 H2, tau 1e-06: row error 1.53e-05 hartree, E_x error per H2 -5.90e-07 hartree
16 H2: exchange energy per H2 -0.679555 hartree
24 H2, tau 1e-04: row error 9.93e-04 hartree, E_x error per H2 6.11e-05 hartree
24 H2, tau 1e-06: row error 1.53e-05 hartree, E_x error per H2 -6.19e-07 hartree
24 H2, tau 1e-08: row error 1.44e-07 hartree, E_x error per H2 2.75e-09 hartree
24 H2: exchange energy per H2 -0.679665 hartree
|P| >= 1e-02 per row: uniform chain 33, dimerized (t2/t1=0.5) 7
|P| >= 1e-03 per row: uniform chain 319, dimerized (t2/t1=0.5) 12
|P| >= 1e-04 per row: uniform chain 3187, dimerized (t2/t1=0.5) 17
row sum of |P|, 16 times longer chain: uniform +0.8825 (ln16/pi = 0.8825), dimerized 1e-14
OK
```
